# Why deep defect levels agree between functionals while band edges do not

**Question.** A charge transition level of a deep defect is computed with a semilocal functional and with a hybrid, at one fixed geometry. Measured from the average electrostatic potential of the host, the two results often nearly coincide. Measured from each functional's own valence-band maximum (VBM), they can differ by more than an electronvolt. Why does exact exchange move the band edge so much and the defect level so little?

**Answer.** Both quantities are energies for removing one electron, and both respond to exact exchange by the same law. What differs is where the missing electron was. A hole spread over the crystal has a vanishing interaction with itself, so the edge takes the full change of the exchange potential. A compact hole has a finite self-term of opposite sign, which cancels most of that change. The cancellation is frequent but not guaranteed.

### One law for both

Atomic units are used in the algebra. Let $\gamma$ be the spin density matrix, $n$ the density, and

$$E_\alpha[\gamma]=E_0[\gamma]+\alpha D[\gamma],\qquad D=E_x^{F}[\gamma]-E_x^{sl}[n].$$

Here $E_0$ is the semilocal total energy, $E_x^F$ the Fock exchange energy, $E_x^{sl}$ the semilocal one, and $\alpha$ a global mixing fraction. Correlation is left unscaled. The level between the states with $N-1$ and $N$ electrons is

$$\varepsilon=E(N)-E(N-1).$$

It is the Fermi energy at which the two charge states have equal formation energy. Below, $\varepsilon$ is called the removal energy for short, although the work needed to remove the electron is $-\varepsilon$.

The self-consistent $\gamma_\alpha$ makes $E_\alpha$ stationary at fixed electron number. Its own change with $\alpha$ therefore contributes nothing at first order, and only the explicit dependence remains:

$$\frac{dE_\alpha}{d\alpha}=D[\gamma_\alpha],\qquad
\frac{d\varepsilon}{d\alpha}=D[\gamma_N]-D[\gamma_{N-1}].$$

Electronic relaxation is included, because both density matrices are self-consistent. The law requires each state to change continuously with $\alpha$.

### The linear term and the self-term

Remove an electron from a normalized orbital $\varphi$ with the other orbitals frozen. Write $p(r,r')=\varphi(r)\varphi^*(r')$ and $\rho=|\varphi|^2$, and let $w$ be the electron repulsion. For the spin concerned,

$$E_x^F[\gamma]=-\tfrac12\iint w\,|\gamma|^2 .$$

Inserting $\gamma-p$ and expanding the square gives

$$E_x^F[\gamma]-E_x^F[\gamma-p]=\langle\varphi|\Sigma_x|\varphi\rangle+\tfrac12J,\qquad J=\iint\rho\,w\,\rho .$$

The Fock operator $\Sigma_x=-w\gamma$ comes from the cross term, and $+J/2$ comes from the square of $p$. The semilocal energy splits in the same way,

$$E_x^{sl}[n]-E_x^{sl}[n-\rho]=\int v_x^{sl}\rho+R_{sl},$$

where $v_x^{sl}$ is its potential and $R_{sl}$ the nonlinear remainder. Subtraction yields

$$D[\gamma]-D[\gamma-p]=\underbrace{\langle\varphi|\Sigma_x-v_x^{sl}|\varphi\rangle}_{\text{linear}}+\underbrace{\tfrac12J-R_{sl}}_{\text{self-term}} .$$

**Extended orbital.** Over $M$ cells, $\rho$ is of order $1/M$ in each cell. With a short-ranged $w$, $J$ is a sum of $M$ contributions of order $1/M^2$, hence of order $1/M$. The leading part of $R_{sl}$ is quadratic in $\rho$ and scales likewise, provided the host density is not vanishingly small where $\rho$ sits. For the Coulomb repulsion in three dimensions $J$ falls more slowly, as the inverse crystal length, but it still vanishes. The linear term does not depend on $M$ and survives alone. For the same reason the removal energy tends to the eigenvalue, and the band edge is an eigenvalue.

**Compact orbital.** Take the limit in which $\varphi$ holds the only electron of its spin in its region. Then $E_x^F=-J/2$. Let the semilocal value be $E_x^{sl}=-(1-\eta)J/2$, where $\eta$ is its relative error. For local exchange in three dimensions $E_x^{sl}\propto\int\rho^{4/3}$, so $\int v_x^{sl}\rho=\tfrac43E_x^{sl}$. Since $\Sigma_x$ contributes $-J$,

$$\text{linear}=-J+\tfrac23(1-\eta)J=-\tfrac13J-\tfrac23\eta J,$$

$$\text{total}=-\tfrac12J+\tfrac12(1-\eta)J=-\tfrac12\eta J .$$

The self-term is their difference, $J/3+\eta J/6$. For small positive $\eta$, the semilocal potential is thus wrong by somewhat more than a third of $J$, while the energy of the whole electron is wrong only by $\eta J/2$. The error $\eta$ is often modest because the local approximation borrows the exchange hole of the uniform gas, which contains one missing electron, as the true hole does. This constrains the energy of a compact charge without fixing it, so the agreement is not a theorem.

### The same cancellation seen through the eigenvalue

Let $f$ be the occupation of the defect orbital. Janak's theorem, $dE/df=\varepsilon_\varphi(f)$, gives

$$\varepsilon=\int_0^1\varepsilon_\varphi(f)\,df .$$

Exact exchange can raise the nearly empty level and lower the nearly full one. The integral can then be small although the shift at $f=1$ is large. If an orbital stays extended as it is emptied, its occupation changes the potential by an amount that vanishes in a large crystal, and the compensation vanishes with it.

### A crystal with true band edges

A one-dimensional insulator shows both cases. It has two electrons per cell of length 5 bohr, repulsion $w=Ae^{-\kappa|x|}$ with $A=0.4$ hartree and $\kappa=0.5$ bohr$^{-1}$, and host potential $-V\cos(2\pi x/a)$ with $V=0.6$ hartree. The semilocal exchange is that of the uniform gas with the same $w$; correlation is omitted. A repulsive bump of 0.45 hartree on one site lifts a level deep into the gap. The average electrostatic potential is the same for every $\alpha$, since the mean charge density is fixed.

Frozen removal at $\alpha=0$, with 16 cells, gives for the two contributions to $D[\gamma]-D[\gamma-p]$:

- VBM: linear $-2.70$ eV, self-term $+0.28$ eV. With 8 cells the self-term is $+0.55$ eV, in line with the $1/M$ law.
- Deep defect: linear $-2.40$ eV, self-term $+2.11$ eV, sum $-0.29$ eV.

The linear terms are similar; the self-term separates the two cases. Multiplying by $\alpha=0.25$ predicts shifts of $0.25\times(-2.70)=-0.68$ eV for the edge in the large-crystal limit and $0.25\times(-0.29)=-0.07$ eV for the defect. The self-consistent shifts are $-0.67$ and $-0.07$ eV. The conduction-band minimum rises by 0.38 eV.

From its own VBM the deep level therefore moves from 5.87 to 6.47 eV:

$$\Delta(\varepsilon-\varepsilon_v)=\Delta\varepsilon-\Delta\varepsilon_v=-0.07+0.67=0.60\ \text{eV}.$$

The defect eigenvalue shows the compensation over occupation. Between $\alpha=0$ and 0.25 it shifts by $+0.15$ eV at $f=0.10$, $+0.11$ eV at $f=0.41$, $-0.28$ eV at $f=0.76$ and $-0.58$ eV when full. The integral is $-0.07$ eV.

A weak bump of 0.05 hartree behaves differently: with 16 cells its level shifts by $-0.59$ eV, nearly with the VBM. Yet its filled orbital is compact, with an extent of 2.1 angstrom against 1.9 for the deep one. A compact filled orbital is thus not a sufficient criterion. After removal the hole spreads over many cells. At $\alpha=0$ its extent is about 10, 19 and 33 angstrom for 8, 16 and 32 cells, and only 14% of it remains on the bump site at 32 cells, so most of the cancellation is lost. The shift is not converged in cell size ($-0.52$, $-0.59$ and $-0.62$ eV for the same cells). With 16 cells and $\alpha=0$ the removal energy still lies 0.15 eV below the VBM eigenvalue, as expected from the finite-size self-term of a spread hole. The law compares both charge states, and the state after removal matters as much as the filled orbital.

### An oxygen vacancy in MgO

The second example is a vacancy surrounded by six Mg ions in a lattice of point charges, with PBE and PBE0 ($\alpha=0.25$). The lattice constant is fixed at 4.21 angstrom as a model input; the measured value is about 4.2. The VBM is represented by the O 2p eigenvalue of the same cluster with $\mathrm{O}^{2-}$ at its centre. The eigenvalue is used, not the removal energy of this small cluster, because the crystal's hole is extended. Band dispersion is left out.

The reference needs care, since the zero of the point-charge lattice is not the average potential of real ions. Spreading the electrons of an ion from its nucleus into a spherical cloud $n$ changes the potential by $\delta\phi$, with $\nabla^2\delta\phi=4\pi n$ away from the nucleus and a compensating point charge there. Multiply by $r^2$ and integrate by parts, using $\nabla^2r^2=6$; the point charge drops out because $r^2=0$ there:

$$6\int\delta\phi\,d^3r=4\pi\langle r^2\rangle,\qquad
\overline{\delta\phi}=\frac{2\pi}{3\Omega}\langle r^2\rangle .$$

Here $\Omega$ is the volume per formula unit and $\langle r^2\rangle$ is summed over the electrons. An electron's average potential energy falls by this amount, so energies measured from the average rise by it. Only the ten electrons of the $\mathrm{O}^{2-}$ ion are counted here; any change of the Mg cores is left out. PBE0 lowers their $\langle r^2\rangle$ from 6.096 to 5.995 angstrom$^2$, which adds $-0.16$ eV to every shift.

On the embedding zero, the (2+/+) level moves from $-15.70$ to $-15.75$ eV, (+/0) from $-6.16$ to $-6.19$ eV, and O 2p from $-5.65$ to $-7.38$ eV. With the correction, the shifts from the average potential are

$$\Delta\varepsilon(2{+}/{+})=-0.21,\quad\Delta\varepsilon({+}/0)=-0.20,\quad\Delta\varepsilon_v=-1.89\ \text{eV}.$$

Most of the defect shift is the change of reference, common to all levels. These values use aug-cc-pVDZ on the O site and LANL2DZ on Mg, and the second decimal is not converged. A triple-zeta O basis without f functions gives a correction of $-0.14$ eV, and the SBKJC pseudopotential and basis on Mg give $-0.20$ eV. The aligned shifts, including that of the lowest empty level, thus move by up to 0.05 eV, while the shifts on the embedding zero change by about 0.01 eV. Relative to O 2p, (+/0) rises by $-0.20+1.89\approx1.70$ eV, from 0.51 eV below it to 1.19 eV above in this small basis. The rise is stable, but the positions are not: the triple-zeta O basis gives 0.35 eV below and 1.35 eV above, and the other Mg set moves the occupied levels on the embedding zero by up to 0.25 eV. In the same basis the lowest empty cluster level moves by only $-0.05$ eV, so here the gap opens almost wholly from below. This cannot be carried over to the real conduction band, since dispersion and the change of Mg core exchange are missing.

### What this means for a real oxide film

MgO serves as a thin tunnel barrier, and the cluster's shifts bear on it more than its absolute levels do. The rigid point charges omit polarization. With a rough fast dielectric constant of 3.0 and a cavity radius of 2.1 angstrom, a charge $q$ is stabilized by about $2.3q^2$ eV. This raises (+/0) by 2.3 eV and (2+/+) by $(4-1)\times2.28\approx6.8$ eV, so the printed positions in the gap are not predictions. Ionic relaxation adds about $0.8q^2$ eV. Both largely cancel between functionals if the dielectric constants agree. A fast constant 5% lower in the hybrid would move the two levels by a further $-0.06$ and $-0.18$ eV, comparable with the defect shifts but well below the edge shift. If each functional uses its own lattice constant, a 1% mismatch changes the bare site potential by 0.24 eV. Thermal energy at 300 K is 0.03 eV.

A semilocal defect level can therefore often be placed between hybrid band edges through the average potential when the geometry is common, both charge states are compact in both functionals, and the dielectric responses are close. The remaining shift is then usually small, but these conditions do not ensure it. It fails when the semilocal functional spreads a hole that the hybrid traps, or when the level enters a band. In an amorphous film the hole left in a band-tail state may itself be compact. The removal energy then has a finite self-term, and the eigenvalue of the state no longer stands for it. The agreement also does not show that either functional is right, since an error common to both leaves it intact. The full set of values is in the numerical output.

## Numbers as computed

```
A inputs: A=0.4 Ha, kappa=0.5/bohr, V=0.6 Ha, a=5.0 bohr, grid 0.5 bohr
A bumps: deep 0.45 Ha, shallow 0.05 Ha, width 1.0 bohr; mixing 0.25
A energies below from average electrostatic potential, 16 cells
A alpha=0.00: VBM -6.800, CBM 8.170, gap 14.970 eV
A alpha=0.00: deep level -0.933 eV, above own VBM 5.867 eV
A alpha=0.00: removal energy minus VBM eigenvalue, 8 and 16 cells: -0.5447, -0.2734 eV
A alpha=0.00: extent of deep orbital, filled and empty: 1.90, 1.89 angstrom
A alpha=0.25: VBM -7.473, CBM 8.544, gap 16.017 eV
A alpha=0.25: deep level -0.999 eV, above own VBM 6.473 eV
A alpha=0.25: removal energy minus VBM eigenvalue, 8 and 16 cells: -0.4091, -0.2053 eV
A alpha=0.25: extent of deep orbital, filled and empty: 1.89, 1.88 angstrom
A shifts alpha 0 to 0.25: VBM -0.673, CBM 0.375 eV
A shifts alpha 0 to 0.25: deep -0.066, shallow -0.589 eV
A extent of shallow orbital (alpha 0, filled): 2.13 angstrom
A d(level)/d(alpha) at 0.12: from D -0.2647, finite difference -0.2647 eV
A deep eigenvalue shift: empty 0.018, filled -0.581 eV
A deep eigenvalue shift at filling 0.102: 0.148 eV
A deep eigenvalue shift at filling 0.408: 0.107 eV
A deep eigenvalue shift at filling 0.763: -0.279 eV
A deep eigenvalue shift at filling 0.980: -0.556 eV
A integral of that shift over filling (12 cells): -0.066 eV
A frozen removal, deep: linear -2.401, self-term 2.113 eV
A frozen removal, VBM 8 cells: linear -2.702, self-term 0.549 eV
A frozen removal, VBM 16 cells: linear -2.702, self-term 0.276 eV
B MgO: lattice constant 4.21 angstrom (rough), Mg-O 2.105 angstrom
B Madelung potential at the O site: 23.91 V
B pbe, embedding zero: (2+/+) -15.699, (+/0) -6.159 eV
B pbe, embedding zero: O 2p eigenvalue -5.651, lowest empty 0.776 eV
B pbe, from own O 2p eigenvalue: (2+/+) -10.048, (+/0) -0.508 eV
B pbe: host <r^2> 6.0958 angstrom^2
B pbe0, embedding zero: (2+/+) -15.745, (+/0) -6.192 eV
B pbe0, embedding zero: O 2p eigenvalue -7.383, lowest empty 0.885 eV
B pbe0, from own O 2p eigenvalue: (2+/+) -8.362, (+/0) 1.191 eV
B pbe0: host <r^2> 5.9954 angstrom^2
B reference correction from host density spread, PBE to PBE0: -0.162 eV
B shifts from average potential: (2+/+) -0.209, (+/0) -0.196 eV
B shifts from average potential: O 2p -1.894, lowest empty -0.054 eV
B rough dielectric constants: fast 3.0, static 9.8
B neglected: electronic polarization 2.28 eV, ionic relaxation 0.79 eV
B neglected: 5% functional change of fast dielectric constant 0.060 eV
B neglected: 1% lattice mismatch, Madelung part 0.24 eV
B neglected: thermal energy at 300 K 0.0259 eV
```
